**Thermal limit of the gate swing for any channel density of states**

The program tests \(S=kT\ln10\,[1+(C_p+C_q)/C_g]/(1-\langle f_S+f_D\rangle)\), where \(S\) is the gate voltage per decade of current. \(C_g\), \(C_p\) and \(C_q\) are the gate, parasitic and quantum capacitances, \(f_S\) and \(f_D\) are the source and drain occupations, and the average is weighted by each energy's share of the current. It asserts that the two-dimensional charge and current agree with direct sums over wave vectors, and that gate control, swing and channel charge per gate volt agree with finite differences of the solved charge balance. On 2000 random channels with non-negative state densities and mode counts, it asserts that the logarithmic slope never exceeds the thermal limit beyond rounding. The output gives 62.55 mV per decade at a gate voltage of 0.1 V for both the InP channel and a reference with ten times its mass, against a floor of 59.53 at 300 K. Two counterexamples, a negative gate capacitance and a source without its hot tail, fall below the floor at 57.54 and 45.32 mV per decade. The program also estimates neglected effects, including interface traps, source-drain tunnelling and nonparabolicity.

## Program and output

```python
# Result under test: for a thermal source, a barrier that moves rigidly with the
# channel potential psi, and a positive gate capacitance Cg, the gate swing is
#   S = kT ln10 * [1 + (Cp + Cq)/Cg] / (1 - <fS + fD>),
# so |d log10(I)/dVg| never exceeds 1/(kT ln10), whatever the density of states.
# Cp: coupling to fixed terminals; Cq: quantum capacitance; fS, fD: source and
# drain occupations; <>: average weighted by each energy's share of the current.
# Internal units are atomic units; capacitances, charge and current are per area
# or per width. Positive psi lowers the electron barrier.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

HARTREE = sc.physical_constants["Hartree energy"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
EV = sc.e / HARTREE                      # one eV (or one volt) in atomic units
NM = 1e-9 / BOHR
CAP = 100 * sc.e**2 / (HARTREE * BOHR**2)       # to uF/cm2
CUR = sc.e * HARTREE / sc.hbar / BOHR           # to A/m = uA/um
DENS = 1 / (BOHR * 100)**2                      # to 1/cm2
FIELD = HARTREE / (sc.e * BOHR) / 1e8           # to MV/cm
LN10 = np.log(10)


def thermal(temperature):
    return sc.k * temperature / HARTREE


# Rough typical parameters of a thin InP channel under a high-permittivity oxide
T = 300.0
kT = thermal(T)
mass, heavy_mass = 0.08, 0.80
t_ox, eps_ox = 4 * NM, 16.0
t_well, eps_well = 5 * NM, 12.5
gate_length = 30 * NM
barrier0 = 0.45 * EV                     # barrier above source Fermi level, psi=0
Vd = 0.5 * EV
gap = 1.34 * EV
Cox = eps_ox / (4 * np.pi * t_ox)
Cg = 1 / (4 * np.pi * (t_ox / eps_ox + t_well / (2 * eps_well)))
Cp = 0.10 / CAP
floor = kT * LN10
mV = 1000 / EV                           # atomic units of potential to mV


def parabolic_channel(m):
    """Energies above the barrier top, with state and current weights (2D)."""
    x, w = np.polynomial.legendre.leggauss(600)
    k_max = np.sqrt(2 * m * 2.0 * EV)
    k, w = 0.5 * k_max * (x + 1), 0.5 * k_max * w
    return k**2 / (2 * m), k / np.pi * w, k**2 / (m * np.pi**2) * w


def occupations(energy, psi):
    above = energy + barrier0 - psi
    return expit(-above / kT), expit(-(above + Vd) / kT)


def density(channel, psi):
    fS, fD = occupations(channel[0], psi)
    return 0.5 * np.sum(channel[1] * (fS + fD))


def current(channel, psi):
    fS, fD = occupations(channel[0], psi)
    return np.sum(channel[2] * (fS - fD))


def gate_voltage(channel, psi, cg=Cg, cp=Cp):
    return psi + (density(channel, psi) + cp * psi) / cg


def potential_at(channel, vg, cg=Cg, cp=Cp):
    def balance(psi):
        return cg * (vg - psi) - cp * psi - density(channel, psi)
    return brentq(balance, -0.5 * EV, vg + 0.1 * EV, xtol=1e-16, rtol=1e-14)


def derived_factors(channel, psi, cg=Cg, cp=Cp):
    """Gate control, thermal factor and quantum capacitance from the formulas."""
    fS, fD = occupations(channel[0], psi)
    cq = 0.5 * np.sum(channel[1] * (fS * (1 - fS) + fD * (1 - fD))) / kT
    share = channel[2] * (fS - fD)
    return cg / (cg + cp + cq), 1 - np.sum(share * (fS + fD)) / np.sum(share), cq


light, heavy = parabolic_channel(mass), parabolic_channel(heavy_mass)

# Density and current of the 2D channel against a direct sum over wave vectors
psi_test = barrier0 + kT
k_top = np.sqrt(2 * mass * 30 * kT)
n_k = 500
step = k_top / n_k
kx = (np.arange(n_k) + 0.5) * step
ky = (np.arange(-n_k, n_k) + 0.5) * step
KX, KY = np.meshgrid(kx, ky, indexing="ij")
gS, gD = occupations((KX**2 + KY**2) / (2 * mass), psi_test)
cell = 2 * step**2 / (2 * np.pi)**2
assert np.isclose(cell * np.sum(gS + gD), density(light, psi_test), rtol=1e-4)
assert np.isclose(cell * np.sum(KX / mass * (gS - gD)),
                  current(light, psi_test), rtol=1e-4)

# Closed form of the 2D quantum capacitance against the slope of the charge
h = 1e-4 * EV
for ch, m in ((light, mass), (heavy, heavy_mass)):
    for volts in (0.2, 0.45, 0.6):
        p = volts * EV
        slope = (density(ch, p + h) - density(ch, p - h)) / (2 * h)
        edge = occupations(0.0, p)
        assert np.isclose(slope, m / (2 * np.pi) * sum(edge), rtol=1e-4)

# Solved charge balance and finite differences against the derived factors
table = []
dv = 2e-4 * EV
for name, ch in (("InP  ", light), ("heavy", heavy)):
    for volts in (0.1, 0.3, 0.4, 0.5, 0.6):
        vg = volts * EV
        p0, p1, p2 = [potential_at(ch, v) for v in (vg, vg - dv, vg + dv)]
        control, factor, cq = derived_factors(ch, p0)
        num_control = (p2 - p1) / (2 * dv)
        log_step = np.log10(current(ch, p2) / current(ch, p1))
        num_swing = 2 * dv / log_step
        cap = (density(ch, p2) - density(ch, p1)) / (2 * dv)
        assert np.isclose(num_control, control, rtol=1e-4)
        assert np.isclose(num_swing, floor / (control * factor), rtol=1e-4)
        assert np.isclose(cap, Cg * cq / (Cg + Cp + cq), rtol=1e-3)
        assert num_swing > floor
        table.append((name, volts, num_control, factor, num_swing * mV,
                      current(ch, p0) * CUR, cap * CAP))
assert np.isclose(table[0][4], table[5][4], rtol=1e-4)
assert np.isclose(table[0][4], floor * mV * (1 + Cp / Cg), rtol=1e-4)
assert table[4][2] > table[9][2] and table[4][6] < table[9][6]

# Vanishing density of states: control saturates, at unity only without Cp
empty = (light[0], light[1] * 1e-9, light[2])
limits = []
for cp in (Cp, 0.0):
    ps = [potential_at(empty, 0.5 * EV + s * dv, Cg, cp) for s in (-1, 1)]
    limits.append((ps[1] - ps[0]) / (2 * dv))
    assert np.isclose(limits[-1], Cg / (Cg + cp), rtol=1e-6)

# The bound on arbitrary non-negative state densities and mode counts
rng = np.random.default_rng(7)
energy = np.linspace(0, 1.0, 401) * EV
steepest, n_random = 0.0, 2000
for _ in range(n_random):
    keep = rng.random(energy.size) < rng.uniform(0.01, 1)
    keep[rng.integers(0, 40)] = True
    states = 10**rng.uniform(-4, 1) * mass * rng.random(energy.size) * keep
    modes = rng.random(energy.size) * keep
    ch = (energy, states * (energy[1] - energy[0]), modes)
    p = rng.uniform(-0.1, 0.9) * EV
    cp = rng.choice([0.0, Cp])
    dlog = np.log10(current(ch, p + h) / current(ch, p - h))
    dvg = gate_voltage(ch, p + h, Cg, cp) - gate_voltage(ch, p - h, Cg, cp)
    control, factor, _cq = derived_factors(ch, p, Cg, cp)
    relative = dlog / dvg * floor
    assert abs(relative - control * factor) < 1e-4
    assert abs(relative) <= 1 + 1e-8
    steepest = max(steepest, abs(relative))

# Gate voltage needed to span a range of current
i_off = 1e-3 / CUR


def voltage_for(ch, target):
    p = brentq(lambda q: np.log(current(ch, q) / target), -0.2 * EV, 0.9 * EV,
               xtol=1e-14)
    return gate_voltage(ch, p)


spans = []
for i_on in (100.0, 500.0):
    least = np.log10(i_on / CUR / i_off) * floor / EV
    pair = [(voltage_for(c, i_on / CUR) - voltage_for(c, i_off)) / EV
            for c in (light, heavy)]
    assert min(pair) > least
    spans.append((i_on, least, pair[0], pair[1]))

# Counterexamples outside the assumptions
negative_cg = -3.0 / CAP
p = 0.1 * EV
dlog = np.log10(current(light, p + h) / current(light, p - h))
swing_negative = (gate_voltage(light, p + h, negative_cg)
                  - gate_voltage(light, p - h, negative_cg)) / dlog
assert swing_negative < floor
cut, top = 0.40 * EV, 0.35 * EV


def filtered_current(barrier):
    # energy = barrier + s**2, so the square-root mode count becomes smooth
    return quad(lambda s: 2 * s**2 * expit(-(barrier + s**2) / kT),
                0, np.sqrt(cut - barrier), epsabs=0, epsrel=1e-11)[0]


swing_filtered = 2 * h / np.log10(filtered_current(top - h)
                                  / filtered_current(top + h))
assert swing_filtered < floor

# Source-drain tunnelling through a parabolic barrier of fixed length
height = barrier0 - potential_at(light, 0.1 * EV)


def curvature_energy(barrier):
    return np.sqrt(8 * barrier / mass) / gate_length


def tunnel_gain(barrier):
    omega = curvature_energy(barrier)

    def weight(e):
        return np.exp(-e / kT) * expit(2 * np.pi * e / omega) / kT
    low = quad(weight, -barrier, 0, epsabs=0, epsrel=1e-10, limit=200)[0]
    return low + quad(weight, 0, 40 * kT, epsabs=0, epsrel=1e-10, limit=200)[0]


gain = tunnel_gain(height)
x = curvature_energy(height) / (2 * kT)
assert np.isclose(gain, x / np.sin(x), rtol=1e-3)
dh = 1e-3 * EV
gain_slope = np.log(tunnel_gain(height + dh) / tunnel_gain(height - dh)) / (2 * dh)
tunnel_swing = floor / (1 - kT * gain_slope) - floor
assert tunnel_swing > 0

# Other neglected effects, sized with rough inputs
trap_density = 1e12                                  # per eV and cm2
trap_cap = trap_density / DENS / EV
trap_swing = floor * trap_cap / Cox
level1 = np.pi**2 / (2 * mass * t_well**2)
second = np.exp(-3 * level1 / kT)
nonparabolicity = (1 - mass)**2 / gap
mass_np = mass * (1 + 2 * nonparabolicity * level1)


def swing_at(ch, vg):
    c, f, _ = derived_factors(ch, potential_at(ch, vg))
    return floor / (c * f)


np_shift = swing_at(parabolic_channel(mass_np), 0.4 * EV) - swing_at(light, 0.4 * EV)
valley_gap, valley_ratio = 0.6 * EV, 30.0
satellite = valley_ratio * np.exp(-(valley_gap - level1) / kT)
ox_barrier, ox_mass = 2.0 * EV, 0.2
leak = np.exp(-2 * t_ox * np.sqrt(2 * ox_mass * ox_barrier))
psi_on = potential_at(light, 0.6 * EV)
n_on = density(light, psi_on)
field_on = 4 * np.pi * (n_on + Cp * psi_on) / eps_ox
margin = gap - barrier0 - Vd

print(f"Masses, InP and heavy reference: {mass:.2f}, {heavy_mass:.2f} m_e")
print(f"Oxide: {t_ox/NM:.1f} nm, relative permittivity {eps_ox:.0f}")
print(f"Well: {t_well/NM:.1f} nm, relative permittivity {eps_well:.1f}")
print(f"Gate length {gate_length/NM:.0f} nm, drain voltage {Vd/EV:.2f} V")
print(f"Barrier at zero gate voltage: {barrier0/EV:.2f} eV; T = {T:.0f} K")
print(f"kT = {kT/EV:.5f} eV")
print(f"Oxide capacitance alone: {Cox*CAP:.3f} uF/cm2")
print(f"Cg (oxide + half well): {Cg*CAP:.3f} uF/cm2; Cp: {Cp*CAP:.3f} uF/cm2")
print(f"Source-filled Cq, m/(2 pi), InP: {mass/(2*np.pi)*CAP:.3f} uF/cm2")
print(f"Source-filled Cq, heavy: {heavy_mass/(2*np.pi)*CAP:.2f} uF/cm2")
for temp in (293.15, 300.0, 358.15):
    print(f"Swing floor at {temp:.2f} K: {thermal(temp)*LN10*mV:.2f} mV/decade")
print(f"Floor equals 60 mV/decade at {60/(floor*mV)*T:.1f} K")
print("Channel, Vg (V), gate control, thermal factor, swing (mV/decade),")
print("  current (uA/um), gate capacitance dN/dVg (uF/cm2):")
for row in table:
    print("%s %.1f %.4f %.4f %8.2f %.3e %.3e" % row)
print(f"Gate control, states -> 0, with Cp: {limits[0]:.5f}")
print(f"Gate control, states -> 0, Cp = 0: {limits[1]:.5f}")
print(f"Random channels tested: {n_random}")
print(f"Steepest slope / thermal limit among them: {steepest:.6f}")
print(f"Off current for voltage spans: {i_off*CUR:.1e} uA/um")
for i_on, least, a, b in spans:
    print(f"Span to {i_on:.0f} uA/um: floor {least:.4f}, InP {a:.4f}, heavy {b:.4f} V")
print(f"Counterexample, Cg = {negative_cg*CAP:.1f} uF/cm2: "
      f"{swing_negative*mV:.2f} mV/decade")
print(f"Counterexample, source cut at {cut/EV:.2f} eV, barrier {top/EV:.2f} eV: "
      f"{swing_filtered*mV:.2f} mV/decade")
print(f"Tunnelling: barrier {height/EV:.3f} eV, current factor {gain:.3f}")
print(f"Tunnelling adds to swing: {tunnel_swing*mV:.2f} mV/decade")
print(f"Traps {trap_density:.0e} /(eV cm2) add: {trap_swing*mV:.2f} mV/decade")
print(f"First level, hard-wall well: {level1/EV:.3f} eV")
print(f"Second/first subband population: {second:.1e}")
print(f"Nonparabolic mass: {mass_np:.4f} m_e")
print(f"Its swing change at Vg = 0.4 V: {np_shift*mV:.3f} mV/decade")
print(f"Satellite valleys: {valley_gap/EV:.1f} eV up, state ratio {valley_ratio:.0f}")
print(f"Satellite/main valley population: {satellite:.1e}")
print(f"Oxide barrier {ox_barrier/EV:.1f} eV, tunnelling mass {ox_mass:.1f} m_e")
print(f"Gate-oxide tunnelling probability (WKB exponent): {leak:.1e}")
print(f"InP electron density at Vg = 0.6 V: {n_on*DENS:.2e} /cm2")
print(f"Oxide field at Vg = 0.6 V: {field_on*FIELD:.3f} MV/cm")
print(f"InP gap {gap/EV:.2f} eV; band-to-band margin {margin/EV:.2f} eV")
print("verified")
```

Running it gives:

```
Masses, InP and heavy reference: 0.08, 0.80 m_e
Oxide: 4.0 nm, relative permittivity 16
Well: 5.0 nm, relative permittivity 12.5
Gate length 30 nm, drain voltage 0.50 V
Barrier at zero gate voltage: 0.45 eV; T = 300 K
kT = 0.02585 eV
Oxide capacitance alone: 3.542 uF/cm2
Cg (oxide + half well): 1.968 uF/cm2; Cp: 0.100 uF/cm2
Source-filled Cq, m/(2 pi), InP: 2.677 uF/cm2
Source-filled Cq, heavy: 26.77 uF/cm2
Swing floor at 293.15 K: 58.17 mV/decade
Swing floor at 300.00 K: 59.53 mV/decade
Swing floor at 358.15 K: 71.06 mV/decade
Floor equals 60 mV/decade at 302.4 K
Channel, Vg (V), gate control, thermal factor, swing (mV/decade),
  current (uA/um), gate capacitance dN/dVg (uF/cm2):
InP   0.1 0.9516 1.0000    62.55 1.440e-04 2.787e-06
InP   0.3 0.9495 0.9994    62.73 2.262e-01 4.363e-03
InP   0.4 0.8836 0.9786    68.83 8.138e+00 1.406e-01
InP   0.5 0.5708 0.7827   133.24 1.057e+02 7.874e-01
InP   0.6 0.4456 0.5228   255.54 3.651e+02 1.046e+00
heavy 0.1 0.9516 1.0000    62.55 4.554e-04 2.787e-05
heavy 0.3 0.9313 0.9994    63.95 7.015e-01 4.197e-02
heavy 0.4 0.6314 0.9860    95.62 1.673e+01 6.621e-01
heavy 0.5 0.2884 0.9340   220.98 8.374e+01 1.371e+00
heavy 0.6 0.1768 0.8672   388.25 1.826e+02 1.602e+00
Gate control, states -> 0, with Cp: 0.95163
Gate control, states -> 0, Cp = 0: 1.00000
Random channels tested: 2000
Steepest slope / thermal limit among them: 1.000000
Off current for voltage spans: 1.0e-03 uA/um
Span to 100 uA/um: floor 0.2976, InP 0.3442, heavy 0.3967 V
Span to 500 uA/um: floor 0.3392, InP 0.4856, heavy 0.7330 V
Counterexample, Cg = -3.0 uF/cm2: 57.54 mV/decade
Counterexample, source cut at 0.40 eV, barrier 0.35 eV: 45.32 mV/decade
Tunnelling: barrier 0.355 eV, current factor 1.215
Tunnelling adds to swing: 0.89 mV/decade
Traps 1e+12 /(eV cm2) add: 2.69 mV/decade
First level, hard-wall well: 0.188 eV
Second/first subband population: 3.3e-10
Nonparabolic mass: 0.0990 m_e
Its swing change at Vg = 0.4 V: 1.045 mV/decade
Satellite valleys: 0.6 eV up, state ratio 30
Satellite/main valley population: 3.6e-06
Oxide barrier 2.0 eV, tunnelling mass 0.2 m_e
Gate-oxide tunnelling probability (WKB exponent): 5.5e-12
InP electron density at Vg = 0.6 V: 9.06e+11 /cm2
Oxide field at Vg = 0.6 V: 0.138 MV/cm
InP gap 1.34 eV; band-to-band margin 0.39 eV
verified
```
